# How a mobile indium adlayer speeds nitrogen diffusion on GaN(0001)

## A nitrogen atom between two gallium atoms

Place a nitrogen adatom at the bridge site of Ga-terminated GaN(0001), between two surface Ga atoms. Let $x$ run along the line joining them, $y$ along the surface at right angles to it, and $z$ upward. To hop from one threefold hollow to the next, N crosses this line along $y$.

Nitrogen bonds through three 2p orbitals. Give each metal atom one orbital pointing at N. Its coupling to $p_j$ is $Vn_j$, where $V$ is the hopping energy and $\mathbf n$ the unit vector from N to the metal atom. The two Ga atoms lie at $\mathbf n=(\pm\sin\theta,0,-\cos\theta)$. Neither has a $y$ component, so $p_y$, the orbital along the motion, has no partner.

An indium layer above N can lower the barrier by supplying that partner. Metal contact alone is not enough. Let $E_h$ and $E_b$ be the lowest energies at hollow and bridge without In, and let the layer lower them by $G_h$ and $G_b$. The barrier changes from $B=E_b-E_h$ to

$$B'=(E_b-G_b)-(E_h-G_h)=B-(G_b-G_h).$$

A layer that binds N equally well at both sites leaves the barrier unchanged. It must bind N more strongly at the bridge.

## Bond energy from the directions of the neighbours

Let the N level lie at $-\Delta/2$ and all metal levels at $+\Delta/2$. Collect the couplings in a matrix $C$ with one row $V_i\mathbf n_i$ per metal atom. Its singular vectors pair one combination of p orbitals with one combination of metal orbitals, with coupling $\sigma_k$. Each pair is a two-level problem:

$$\begin{pmatrix}-\Delta/2&\sigma_k\\ \sigma_k&\Delta/2\end{pmatrix},\qquad \lambda^2-\frac{\Delta^2}{4}-\sigma_k^2=0 .$$

The lower level is $-\sqrt{\Delta^2/4+\sigma_k^2}$. Two electrons fill each of the three lower levels. Three electrons come from N and three from the metal, treated as a reservoir at fixed energy, so the cost of supplying them is the same at every site and drops out of the barrier. Relative to filled, uncoupled N orbitals,

$$E_{\rm bond}=-2\sum_{k=1}^{3}\left[\sqrt{\frac{\Delta^2}{4}+\sigma_k^2}-\frac{\Delta}{2}\right].$$

The $\sigma_k^2$ are the eigenvalues of $M=C^TC=\sum_iV_i^2\,\mathbf n_i\mathbf n_i^T$. For the two Ga atoms at the bridge the $xz$ terms cancel, leaving

$$\sigma_x^2=2V^2\sin^2\theta,\qquad \sigma_y^2=0,\qquad \sigma_z^2=2V^2\cos^2\theta .$$

At the hollow, three Ga atoms sit 120° apart. Since $\sum\cos^2\phi=\sum\sin^2\phi=3/2$ and the cross terms vanish,

$$\sigma_x^2=\sigma_y^2=\tfrac32V^2\sin^2\theta,\qquad \sigma_z^2=3V^2\cos^2\theta .$$

The hollow serves all three orbitals and the bridge two.

Repulsion keeps the atoms apart. Let hopping fall as $e^{-\kappa(r-r_0)}$ and the repulsion of each pair be $Ae^{-4\kappa(r-r_0)}$. To fix $A$, require that N with four tetrahedral neighbours be in equilibrium at $r_0$. There $M=\frac43V^2I$, so all three $\sigma^2$ equal $\frac43V^2$. With $d\sigma^2/dr=-2\kappa\sigma^2$, zero force means

$$\frac{6\kappa\sigma^2}{\sqrt{\Delta^2/4+\sigma^2}}-16\kappa A=0
\quad\Rightarrow\quad
A=\frac{3}{8}\frac{\sigma^2}{\sqrt{\Delta^2/4+\sigma^2}} .$$

For $\Delta=0$ this is $A=\sqrt3\,V/4$.

## How large the bare barrier is

The example uses a Ga spacing $a=0.319$ nm, reference lengths of 0.195 nm for Ga–N and 0.215 nm for In–N, $\kappa=15$ nm$^{-1}$ and $\Delta=0$. The Ga–N hopping, 1.50 eV, was chosen to give a bare barrier of order 1 eV. The In–N hopping follows from an inverse-square ratio of lengths, $1.50(0.195/0.215)^2=1.23$ eV. The repulsion strengths are then 0.65 and 0.53 eV.

First keep only the nearest Ga atoms, at 0.195 nm. At the bridge $\sin\theta=(a/2)/r=0.818$, so $\sigma_x=1.157V$ and $\sigma_z=0.814V$. At the hollow $\sin\theta=(a/\sqrt3)/r=0.945$, so the couplings are $1.157V$ twice and $0.569V$. Adding the repulsion gives

$$E_b\approx-2(1.971)(1.50)+2(0.65)\approx-4.6\ {\rm eV},$$
$$E_h\approx-2(2.883)(1.50)+3(0.65)\approx-6.7\ {\rm eV}.$$

The contacts-only barrier is therefore about 2.1 eV. The bridge binds about 0.7 eV better through $p_z$ and has 0.65 eV less repulsion, but it loses the bonding through $p_y$, worth about 3.5 eV at the hollow.

With more distant Ga atoms included and N relaxed, the hollow energy stays near $-6.75$ eV, while the bridge falls to $-5.49$ eV. The barrier is 1.26 eV. The weakest coupling at the bridge is now 0.44 eV instead of zero. It contributes $2(0.44)=0.88$ eV of bonding, about equal to the net change at the bridge. The other changes in bonding and repulsion there nearly cancel.

## Why the direction of the indium contact matters

Hold N at the bridge, 0.110 nm above the Ga plane, and place two In atoms 0.260 nm above that plane, each displaced sideways by $a/2$. They may lie along $x$, above the two Ga atoms, or be turned by 90° to lie along $y$. The N–In distance is 0.219 nm in both cases, so bond length, number of contacts and repulsion are the same.

At this distance the In hopping is 1.163 eV. The pair adds $w=1.44$ eV² to $M$ along its own horizontal direction and 1.27 eV² along $z$. If a direction already has strength $m=\sigma^2$, the extra bonding for $\Delta=0$ is

$$g=2\left(\sqrt{m+w}-\sqrt m\right)=\frac{2w}{\sqrt{m+w}+\sqrt m}.$$

The second form follows on multiplying and dividing by the sum of the roots. It falls as $m$ grows, so a new bond is worth most to the orbital that has least.

Along $x$ the two Ga atoms already provide $m=3.17$ eV², and $g=2(2.145-1.779)=0.73$ eV. Along $y$ only distant Ga atoms contribute, with $m=0.18$ eV², and $g=2(1.271-0.424)=1.69$ eV. The difference is 0.96 eV. Diagonalizing the full Hamiltonian gives total gains of 0.76 eV for the pair along $x$ and 1.72 eV for the pair along $y$, which differ by the same 0.96 eV. Direction alone produces this difference.

The argument weakens when the bonding is strongly ionic. For general $\Delta$,

$$g=\frac{2w}{\sqrt{\Delta^2/4+m+w}+\sqrt{\Delta^2/4+m}} .$$

When $\Delta^2/4\gg m+w$, this tends to $2w/\Delta$. The value of a contact then no longer depends on what the orbital already has, and the directional advantage disappears.

## Locked and mobile layers

Two idealized cases show how the freedom of the layer matters. Both use a rigid sheet, whereas a real layer can also deform around N. In the first, a flat In sheet is locked with each In atom above a Ga atom. In the second, the sheet may slide and turn at no cost. Spacing, height and N–metal parameters are held fixed between the two, and N can relax.

| Layer | Well (eV) | Bridge (eV) | Barrier (eV) | Weakest coupling at bridge (eV) |
|---|---:|---:|---:|---:|
| None | −6.75 | −5.49 | 1.26 | 0.44 |
| Locked In | −7.62 | −6.52 | 1.10 | 0.55 |
| Sliding In | −7.65 | −7.35 | 0.31 | 1.29 |

The locked sheet binds N by 0.87 eV at the well and 1.03 eV at the bridge. Most of this cancels in the barrier, which falls by 0.16 eV. The sliding sheet gains 0.90 eV at the well and 1.85 eV at the bridge, so the barrier falls by 0.95 eV. Its weakest N coupling is similar at the two sites, 1.35 and 1.29 eV on this grid, or 1.37 and 1.21 eV when N and the sheet are relaxed continuously. Here bonding is maintained across the hop because the sheet can take a suitable arrangement at each site.

The table does not show that every fixed sheet does poorly. Suppose In sits above the midpoints of all Ga–Ga pairs along one direction. At the other bridges, the nearest In pairs are then turned by 60° from the Ga pairs and can reach $p_y$ without moving. At the remaining bridges In lies directly above N and hinders the crossing, so such a sheet favours motion along one direction only. In the model its barriers are 0.36 eV at the open bridges and 3.7 eV at the blocked ones. Along the open direction, registry alone gives most of the saving of the sliding sheet.

The barrier here is the lowest energy on the Ga–Ga line minus the lowest energy in the triangular cell around a hollow. A hop to a neighbouring cell must cross such a line, so no path can have a lower barrier. With a sliding sheet the true barrier may be higher, because the sheet may itself have to pass through an unfavourable arrangement. A finer grid gives 0.28 eV instead of 0.31 eV, so 0.3 eV is as precise as the value deserves.

The path lies beneath the layer because N binds there to both metals. The lowest energy found above the sliding sheet is $-5.83$ eV, which is 1.8 eV less favourable than beneath it. This comparison says nothing about how fast N gets through the layer.

## From barrier to diffusion coefficient

Let the sheet be in thermal equilibrium for each lateral position of N. Averaging $e^{-E/k_BT}$ over sheet positions and angles, and integrating over N height, defines $e^{-W/k_BT}$ up to a constant that cancels below. The one-way mean velocity through a line is

$$\int_0^\infty v\sqrt{\frac{m_N}{2\pi k_BT}}\,e^{-m_Nv^2/2k_BT}\,dv=\sqrt{\frac{k_BT}{2\pi m_N}} .$$

Multiplying by the probability per unit length of finding N at the line gives the transition-state rate through one edge of the cell:

$$k=\sqrt{\frac{k_BT}{2\pi m_N}}\;
\frac{\int_{\rm edge}e^{-W/k_BT}dx}{\int_{\rm cell}e^{-W/k_BT}dA}.$$

Each cell has three edges, so N makes $3kt$ hops in time $t$. Each hop has length $L=a/\sqrt3=0.184$ nm. If successive hops are independent, their directions average to zero and the squared displacements add:

$$4Dt=3kt\,L^2\quad\Rightarrow\quad D=\tfrac34kL^2 .$$

At 900 K, $k_BT=0.0776$ eV. The bare surface gives $k=9.3\times10^5$ s$^{-1}$ and

$$D=\tfrac34(9.3\times10^5)(1.84\times10^{-8})^2\approx2.4\times10^{-10}\ {\rm cm^2/s}.$$

This bare value is not converged in the grid of N positions. A finer grid gives $1.1\times10^6$ s$^{-1}$, in agreement with a separate harmonic estimate, and $D\approx2.8\times10^{-10}$ cm²/s. The two factors that follow use the coarser value; with the finer one they become 2.0 and about $2.1\times10^4$. The locked layer raises $D$ to $5.5\times10^{-10}$ cm²/s, a factor of 2.3. The sliding layer raises it to $5.9\times10^{-6}$ cm²/s, a factor of about $2.5\times10^4$.

The barriers taken alone would suggest a factor of $2\times10^5$, or $3\times10^5$ with the finer-grid sliding barrier. The full calculation gives a gain roughly ten times smaller, because it weighs all N positions and sheet arrangements at well and bridge, not only the best ones. A likely reason is that fewer sheet arrangements serve N well at the bridge, but this contribution was not isolated.

## How far the result can be trusted

Changing one parameter at a time, on a coarser grid of lateral N positions, gives these barriers:

| Change | Bare (eV) | Sliding In (eV) |
|---|---:|---:|
| $\Delta=2$ eV | 0.75 | 0.20 |
| $\Delta=4$ eV | 0.45 | 0.10 |
| Sheet height 0.24 nm | 1.26 | 0.39 |
| Sheet height 0.28 nm | 1.26 | 0.37 |
| $\kappa=12$ nm$^{-1}$ | 0.97 | 0.32 |

The sliding sheet lowers the barrier in all five cases. The sliding entries carry a grid error of up to 0.03 eV. Raising $\Delta$ at fixed hopping also weakens the bonding as a whole, so ratios of barriers are the fair comparison. The sliding barrier stays near a quarter to a sixth of the bare one for every $\Delta$ tried, up to 60 eV, where direction no longer matters. The sliding saving therefore does not require directional bonding. What direction controls is how poorly the locked sheet does: its barrier is 88% of the bare one at $\Delta=0$, 64% at 4 eV and 40% at 60 eV. The locked barrier also depends strongly on height, being 1.59 eV at 0.24 nm, above the bare value, and 0.86 eV at 0.28 nm.

Free sliding is a strong idealization. Suppose the arrangement that serves N best at the bridge lies an energy $c$ above the layer's own lowest energy. The barrier then rises by at most $c$, because the layer may settle for a cheaper arrangement. Cancelling the whole saving would take a cost of at least 0.95 eV. A cost of 0.3 eV could at most double the barrier to about 0.6 eV, which with the prefactor held fixed would cut the rate by $e^{0.3/0.0776}\approx48$.

Timing matters too. At thermal speed N crosses half a hop in 0.13 ps, while an In atom needs 0.31 ps to move a quarter of a lattice spacing. Indium therefore cannot be relied on to follow N during the crossing. A successful hop tends to need a favourable arrangement already in place, and unfavourable ones can send N back. The mean wait between hops, 14 ps, does leave time for local rearrangement. Recrossing would lower the quoted rate. The sliding barrier is also only about $4k_BT$, so the picture of separate, independent hops is approximate. Tunnelling changes the bare rate by about 1%; it was not evaluated beneath In.

## The real surface and what to do

The lengths and temperature are rough values for In-assisted molecular-beam epitaxy of GaN. First-principles calculations put the N barrier somewhat above 1 eV on the bare surface and near half an electronvolt beneath an In adlayer. The bare model value was set to this scale and is no independent confirmation. The reduction was not fitted, and the sliding limit overstates it. A real layer breaks the assumption of free sliding: its atoms feel the Ga lattice and each other. If that alone accounted for a barrier of 0.5 eV instead of 0.3 eV, the rate would fall by $e^{0.2/0.0776}\approx13$. The choice $\Delta=0$ in the main example ignores the partly ionic bonding of GaN, which weakens the directional effect and narrows the gap between locked and sliding sheets. The model also omits charge redistribution, In vacancies and the passage of N through the layer. It leaves out the deeper GaN layers too, which make the two kinds of hollow on the real surface unequal, whereas here all hollows are alike.

For growth, the model favours a continuous In layer that can rearrange at the growth temperature over one held rigidly with In above Ga. It does not cover a layer that sits above Ga on average but deforms locally around N, and a fixed layer in another registry can do nearly as well along one direction. Bulk indium melts near 430 K, far below 900 K, which makes a mobile layer plausible but does not prove it for a monolayer held by Ga. Indium lost by desorption has to be replaced by the incident flux, without so much excess that droplets form.

A higher $D$ lengthens the distance N travels only if N survives long enough. With a lifetime $\tau$ before incorporation or loss, that distance scales as $\sqrt{D\tau}$. At fixed $\tau$, the sliding-limit gain in $D$ would lengthen it by its square root, about 150. If the In layer also changes $\tau$, or if N enters beneath it slowly, the gain in surface smoothing will differ. When adding In brings no improvement, coverage, layer mobility and N supply beneath the layer are therefore worth examining separately. The remaining computed values are in the numerical output.

## Computed results

```
Temperature: 900 K; kT: 0.0776 eV
Ga spacing: 0.319 nm; hop: 0.1842 nm
Ga-N, In-N reference lengths: 0.195, 0.215 nm
Ga-N, In-N hopping: 1.500, 1.234 eV
Hopping decay: 15.0 nm^-1
Level separation: 0.0 eV
In sheet height: 0.260 nm
Ga-N repulsion strength: 0.6495 eV
In-N repulsion strength: 0.5343 eV
Fixed-bridge test, N height: 0.110 nm
In pair in Ga-Ga plane, energy gain: 0.759 eV
In pair turned 90 degrees, energy gain: 1.717 eV
Bare: well, bridge energies: -6.749, -5.494 eV
Bare: barrier: 1.255 eV
Bare: N height at well, bridge: 0.070, 0.105 nm
Bare: weakest coupling at well, bridge: 0.898, 0.442 eV
Bare: rate per edge: 9.337e+05 s^-1; D: 2.375e-10 cm^2/s
Locked In: well, bridge energies: -7.618, -6.521 eV
Locked In: barrier: 1.098 eV
Locked In: N height at well, bridge: 0.091, 0.112 nm
Locked In: weakest coupling at well, bridge: 1.306, 0.551 eV
Locked In: rate per edge: 2.177e+06 s^-1; D: 5.538e-10 cm^2/s
Sliding In: well, bridge energies: -7.653, -7.347 eV
Sliding In: barrier: 0.306 eV
Sliding In: N height at well, bridge: 0.084, 0.119 nm
Sliding In: weakest coupling at well, bridge: 1.348, 1.289 eV
Sliding In: rate per edge: 2.309e+10 s^-1; D: 5.873e-06 cm^2/s
Sliding In gain at well, bridge: 0.904, 1.853 eV
Barrier saving, sliding and locked: 0.949, 0.157 eV
Sliding/bare rate ratio: 2.473e+04
Ratio from barriers alone: 2.065e+05
Lowest N energy above sheet: -5.828 eV
Bare barrier, continuous search: 1.253 eV
Bare harmonic attempt frequency: 1.163e+13 s^-1
Bare harmonic rate per edge: 1.115e+06 s^-1
Finer-grid sliding barrier: 0.278 eV; rate: 2.286e+10 s^-1
Level separation 2 eV: bare, sliding barriers: 0.754, 0.201 eV
Level separation 4 eV: bare, sliding barriers: 0.445, 0.103 eV
Sheet height 0.24 nm: bare, sliding barriers: 1.255, 0.387 eV
Sheet height 0.28 nm: bare, sliding barriers: 1.255, 0.368 eV
Hopping decay 12 nm^-1: bare, sliding barriers: 0.970, 0.321 eV
Bare tunnelling factor (Wigner): 1.0095
Sliding barrier/kT: 3.95
Extra bridge distortion cancelling saving: 0.949 eV
N time to cross half a hop: 0.126 ps
In time to move a quarter spacing: 0.312 ps
N mean wait, sliding In: 14.439 ps
```
